# Acoustic-phonon scattering and mobility in an infinite quantum well: verification in Python

```python
# Result under test: acoustic deformation-potential scattering in an infinite
# well of width L has hbar/tau_mn = K*F_mn, F_mn = (2 + delta_mn)/(2L),
# K = D^2 * kT * m / (hbar^2 * C). If only the lowest subband is accessible,
# mobility is proportional to L; in wide wells it tends to the bulk value.
# D: deformation potential, C: elastic constant, kT: thermal energy,
# m: effective mass, hbar_v: hbar times sound speed. Units: eV and angstrom.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal

mass_ratio = 0.1
D = 8.0
C = 1.0
kT = 0.025
hbar_v = 0.03
hbar2_over_m = const.hbar**2 / (mass_ratio * const.m_e * const.e) * 1e20
K = D**2 * kT / (hbar2_over_m * C)
k_thermal = np.sqrt(2 * kT / hbar2_over_m)


def well_states(L, count=4, points=500):
    """Energies and normalized states from the finite-difference Hamiltonian."""
    h = L / (points + 1)
    hop = hbar2_over_m / (2 * h**2)
    energy, vec = eigh_tridiagonal(
        np.full(points, 2 * hop), np.full(points - 1, -hop),
        select="i", select_range=(0, count - 1))
    return h * np.arange(1, points + 1), h, energy, vec / np.sqrt(h)


def overlap_squared(z, h, product, q):
    """Squared modulus of the Fourier integral of a product of two states."""
    return np.abs(np.exp(1j * np.outer(q, z)) @ product * h)**2


def golden_rule(L, m, n, kinetic):
    """Out-scattering and momentum-loss rates (times hbar), inelastic phonons."""
    z, h, energy, psi = well_states(L)
    nq, nt = 600, 120
    dq = 30 / L / nq
    qz = (np.arange(nq) + 0.5) * dq
    dtheta = np.pi / nt
    cosine = np.cos((np.arange(nt) + 0.5) * dtheta)[None, :]
    weight = overlap_squared(z, h, psi[:, m-1] * psi[:, n-1], qz)[:, None]
    k = np.sqrt(2 * kinetic / hbar2_over_m)
    final_elastic = kinetic + energy[m-1] - energy[n-1]
    assert final_elastic > 0
    out, loss = 0.0, 0.0
    for sign in (1, -1):  # absorption, emission
        kf = np.full((nq, nt), np.sqrt(2 * final_elastic / hbar2_over_m))
        for _ in range(40):
            q = np.sqrt(qz[:, None]**2 + k**2 + kf**2 - 2 * k * kf * cosine)
            final = final_elastic + sign * hbar_v * q
            assert final.min() > 0
            kf_new = np.sqrt(2 * final / hbar2_over_m)
            change = np.max(np.abs(kf_new - kf))
            kf = kf_new
        assert change < 1e-10
        q = np.sqrt(qz[:, None]**2 + k**2 + kf**2 - 2 * k * kf * cosine)
        bose = 1 / np.expm1(hbar_v * q / kT) + (sign == -1)
        slope = np.abs(hbar2_over_m * kf
                       - sign * hbar_v * (kf - k * cosine) / q)
        coupling = D**2 * q * hbar_v / (2 * C) * bose
        # factor 4: negative qz and the other half of the angular circle
        term = 4 * dq * dtheta / (2 * np.pi)**2 * weight * coupling * kf / slope
        out += term.sum()
        loss += (term * (1 - kf * cosine / k)).sum()
    return out, loss


def thermal_mobility(L):
    """hbar*mu/e for a nondegenerate gas with all thermally open subbands."""
    unit = hbar2_over_m * np.pi**2 / (2 * L**2)
    count = int(np.ceil(np.sqrt(40 * kT / unit + 1))) + 2
    level = unit * (np.arange(1, count + 2)**2 - 1) / kT
    numerator = 0.0
    for opened in range(1, count + 1):
        a, b = level[opened-1], level[opened]
        sub = level[:opened]
        integral = np.sum((a - sub + 1) * np.exp(-a)
                          - (b - sub + 1) * np.exp(-b))
        numerator += integral * L / (K * (opened + 0.5))
    return hbar2_over_m * numerator / np.exp(-level[:count]).sum()


def linear_mobility(L):
    return hbar2_over_m * 2 * L / (3 * K)


# Form factors from diagonalized states, in real space and in phonon space
L0 = 50.0
z, h, energy, psi = well_states(L0)
exact_levels = hbar2_over_m * np.pi**2 * np.arange(1, 5)**2 / (2 * L0**2)
assert np.allclose(energy, exact_levels, rtol=1e-4)
dq = 0.2 / L0
q_grid = (np.arange(1000) + 0.5) * dq
factors = {}
for m in range(1, 5):
    for n in range(1, 5):
        real_space = h * np.sum(psi[:, m-1]**2 * psi[:, n-1]**2)
        spectrum = overlap_squared(z, h, psi[:, m-1] * psi[:, n-1], q_grid)
        phonon_space = spectrum.sum() * dq / np.pi
        formula = (2 + (m == n)) / (2 * L0)
        assert abs(real_space / formula - 1) < 1e-6
        assert abs(phonon_space / formula - 1) < 1e-4
        factors[m, n] = (real_space, phonon_space)

spectrum = overlap_squared(z, h, psi[:, 0]**2, q_grid)
q_rms = np.sqrt(np.sum(q_grid**2 * spectrum) / spectrum.sum())
assert abs(q_rms / (2 * np.pi / (np.sqrt(3) * L0)) - 1) < 1e-3

print(f"effective mass: {mass_ratio:.2f} electron masses")
print(f"deformation potential D: {D:.1f} eV")
print(f"elastic constant C: {C:.1f} eV/angstrom^3")
print(f"thermal energy kT: {kT:.3f} eV")
print(f"hbar times sound speed: {hbar_v:.3f} eV angstrom")
print(f"hbar^2/m: {hbar2_over_m:.3f} eV angstrom^2")
print(f"rate prefactor K: {K:.6f} eV angstrom")
print(f"main well width L: {L0:.0f} angstrom")
print(f"subband gap E2-E1 at main width: {exact_levels[1]-exact_levels[0]:.4f} eV")
print(f"gap divided by kT: {(exact_levels[1]-exact_levels[0])/kT:.2f}")
for pair in ((1, 1), (1, 2), (2, 2)):
    a, b = factors[pair]
    print(f"F{pair[0]}{pair[1]} real space, phonon space: "
          f"{a:.6f}, {b:.6f} 1/angstrom")
print(f"rms normal phonon wavevector: {q_rms:.5f} 1/angstrom")
print(f"phonon energy at that wavevector: {hbar_v*q_rms:.5f} eV")

# Inelastic golden-rule rates against the quasi-elastic result.
# One percent allows for the finite phonon energy neglected by the formula.
for L, m, n, kinetic in ((40., 1, 1, .025), (50., 1, 1, .025),
                         (50., 1, 1, .05), (80., 1, 1, .025),
                         (100., 1, 2, .2)):
    out, loss = golden_rule(L, m, n, kinetic)
    formula = K * (2 + (m == n)) / (2 * L)
    assert abs(out / formula - 1) < 0.01
    assert abs(loss / formula - 1) < 0.01
    print(f"L={L:.0f} angstrom, {m}->{n}, kinetic energy={kinetic:.3f} eV: "
          f"hbar/tau formula={formula:.4e}, full={out:.4e}, "
          f"momentum={loss:.4e} eV")

# Linear range, its failure, and the wide-well limit
bulk = hbar2_over_m * 4 * np.sqrt(np.pi) / (3 * K * k_thermal)
wide = 20000.0
wide_value = thermal_mobility(wide)
assert abs(wide_value / bulk - 1) < 0.01
assert abs(thermal_mobility(L0) / linear_mobility(L0) - 1) < 1e-4
assert abs(thermal_mobility(50.) / thermal_mobility(25.) - 2) < 1e-3
assert thermal_mobility(200.) / linear_mobility(200.) < 0.9
crossing = 2 * np.sqrt(np.pi) / k_thermal
assert abs(linear_mobility(crossing) / bulk - 1) < 1e-10

for L in (25., 50., 80., 100., 150., 200., 400.):
    full, line = thermal_mobility(L), linear_mobility(L)
    print(f"L={L:.0f} angstrom: hbar*mu/e thermal={full:.1f}, "
          f"linear={line:.1f} angstrom^2, ratio={full/line:.4f}")
print(f"bulk hbar*mu/e: {bulk:.1f} angstrom^2")
print(f"thermal hbar*mu/e at L={wide:.0f} angstrom: {wide_value:.1f} angstrom^2")
print(f"thermal wavevector k_T: {k_thermal:.5f} 1/angstrom")
print(f"width where linear law meets bulk value: {crossing:.1f} angstrom")
to_cm2 = const.e / const.hbar * 1e-16
print(f"main mobility at L={L0:.0f} angstrom: "
      f"{linear_mobility(L0)*to_cm2:.0f} cm^2/(V s)")
print("checks complete")
```

Running it gives:

```
effective mass: 0.10 electron masses
deformation potential D: 8.0 eV
elastic constant C: 1.0 eV/angstrom^3
thermal energy kT: 0.025 eV
hbar times sound speed: 0.030 eV angstrom
hbar^2/m: 76.200 eV angstrom^2
rate prefactor K: 0.020997 eV angstrom
main well width L: 50 angstrom
subband gap E2-E1 at main width: 0.4512 eV
gap divided by kT: 18.05
F11 real space, phonon space: 0.030000, 0.030000 1/angstrom
F12 real space, phonon space: 0.020000, 0.020000 1/angstrom
F22 real space, phonon space: 0.030000, 0.030000 1/angstrom
rms normal phonon wavevector: 0.07255 1/angstrom
phonon energy at that wavevector: 0.00218 eV
L=40 angstrom, 1->1, kinetic energy=0.025 eV: hbar/tau formula=7.8741e-04, full=7.8793e-04, momentum=7.8762e-04 eV
L=50 angstrom, 1->1, kinetic energy=0.025 eV: hbar/tau formula=6.2992e-04, full=6.3012e-04, momentum=6.2987e-04 eV
L=50 angstrom, 1->1, kinetic energy=0.050 eV: hbar/tau formula=6.2992e-04, full=6.3022e-04, momentum=6.3002e-04 eV
L=80 angstrom, 1->1, kinetic energy=0.025 eV: hbar/tau formula=3.9370e-04, full=3.9367e-04, momentum=3.9352e-04 eV
L=100 angstrom, 1->2, kinetic energy=0.200 eV: hbar/tau formula=2.0997e-04, full=2.1018e-04, momentum=2.1014e-04 eV
L=25 angstrom: hbar*mu/e thermal=60483.2, linear=60483.2 angstrom^2, ratio=1.0000
L=50 angstrom: hbar*mu/e thermal=120966.3, linear=120966.4 angstrom^2, ratio=1.0000
L=80 angstrom: hbar*mu/e thermal=192939.3, linear=193546.2 angstrom^2, ratio=0.9969
L=100 angstrom: hbar*mu/e thermal=235086.6, linear=241932.7 angstrom^2, ratio=0.9717
L=150 angstrom: hbar*mu/e thermal=290528.6, linear=362899.1 angstrom^2, ratio=0.8006
L=200 angstrom: hbar*mu/e thermal=308304.3, linear=483865.5 angstrom^2, ratio=0.6372
L=400 angstrom: hbar*mu/e thermal=324277.5, linear=967730.9 angstrom^2, ratio=0.3351
bulk hbar*mu/e: 334804.3 angstrom^2
thermal hbar*mu/e at L=20000 angstrom: 334598.3 angstrom^2
thermal wavevector k_T: 0.02562 1/angstrom
width where linear law meets bulk value: 138.4 angstrom
main mobility at L=50 angstrom: 18378 cm^2/(V s)
checks complete
```
